Comparator-offset tolerance of a 1.5-bit cyclic column converter

PROBLEM

Each column of an image sensor has its own cyclic analog-to-digital converter, which turns the pixel signal Vin into a 12-bit word. The reference voltage is Vr = 0.5 V. The signal is measured from the middle of the input range, so that −Vr ≤ Vin ≤ Vr. One least significant bit (LSB) is the width of this range divided by 2¹² and is written q.

The converter starts from V₀ = Vin and uses one stage n = 11 times. In cycle k (k = 1, …, n) two comparators compare the voltage Vₖ₋₁ with an upper threshold t₊ and a lower threshold t₋ and give the digit

Dₖ = +1 if Vₖ₋₁ > t₊,
Dₖ = 0 if t₋ < Vₖ₋₁ ≤ t₊,
Dₖ = −1 if Vₖ₋₁ ≤ t₋.   (1)

A stage with these three digits is called a 1.5-bit stage. It passes to the next cycle the residue

Vₖ = 2Vₖ₋₁ − DₖVr.   (2)

The thresholds are

t₊ = +Vr/4 + e₊,   t₋ = −Vr/4 + e₋,   (3)

where e₊ and e₋ are the threshold errors (comparator offsets referred to the comparator input). A voltage is called in range if it lies between −Vr and Vr, ends included.

Use the following premises.

P1. The stage obeys (2) at every voltage: its gain is 2, the subtracted voltage is DₖVr, and the amplifier adds no offset or noise and does not saturate.
P2. The digit that selects the subtracted voltage is also the digit that is recorded.
P3. The thresholds are ordered, −Vr < t₋ ≤ t₊ < Vr, and are the same in all cycles unless stated otherwise.

Three model columns have these assumed threshold errors:

Column A: e₊ = 0 and e₋ = 0.
Column B: e₊ = −90 mV and e₋ = −80 mV.
Column C: e₊ = 160 mV and e₋ = 0.

(a) Derive the rule that decodes the digits into a word, show that the word has 12 bits, and express the conversion error through the last residue.

(b) Find the necessary and sufficient condition on e₊ and e₋ under which every residue stays in range for every input. Show what this condition means for the decoded word, and say which of the three columns meet it.

(c) Convert Vin = 273 mV in columns A and B, cycle by cycle.

(d) For columns that meet the condition, bound the conversion error in terms of the threshold errors, leaving aside the highest and the lowest word. By how much can the words of two such columns differ at the same input?

(e) Convert the same input in column C, and find the largest conversion error of that column over the whole input range.

(f) The sensor has Ncol = 2000 columns. Take all threshold errors as independent Gaussian variables with zero mean and an assumed standard deviation σ = 30 mV. Find the probability that every column meets the condition of (b), and the largest σ for which this probability is at least 0.999.

SOLUTION

(a) Decoding

Divide (2) by 2ᵏ:

Vₖ/2ᵏ = Vₖ₋₁/2ᵏ⁻¹ − DₖVr/2ᵏ.

Add these equations for k = 1 to n. Each intermediate residue appears once on the left and once on the right and cancels, which leaves

Vₙ/2ⁿ = Vin − Vr Σ Dₖ/2ᵏ.   (4)

Here and below Σ runs over k = 1, …, n. With n = 11 the LSB is

q = 2Vr/2¹² = Vr/2ⁿ = 500 mV/2048 = 0.2441 mV.

Define the decoded word as the integer

M = Σ Dₖ 2ⁿ⁻ᵏ.   (5)

Then (4) reads Vin = qM + Vₙ/2ⁿ. The conversion error, defined as the input minus the decoded voltage, is therefore

E = Vin − qM = Vₙ/2ⁿ = q Vₙ/Vr.   (6)

The derivation of (6) used P1 and P2 and did not use the decision rule (1). It thus holds for any sequence of digits, whatever thresholds produced them. The thresholds enter the error through the last residue Vₙ, and

|E| ≤ q is equivalent to |Vₙ| ≤ Vr.   (7)

The highest word has all digits equal to +1:

Mmax = Σ 2ⁿ⁻ᵏ = 2ⁿ − 1 = 2047.

The lowest word is −Mmax. Every integer between them has the form (5): for M ≥ 0 take its binary digits, and for M < 0 take the negatives of the binary digits of −M. The sum (5) thus has 2ⁿ⁺¹ − 1 = 4095 possible values. This is more than 2¹¹ and less than 2¹², so the word has 12 bits. Its unsigned form is

W = M + Mmax = Σ (Dₖ + 1) 2ⁿ⁻ᵏ,

which runs from 0 to 4094. The number Dₖ + 1 is 0, 1 or 2 and counts the thresholds that Vₖ₋₁ exceeds. The decoder therefore adds one two-bit number per cycle, each shifted by one place against the one before, with carries.

(b) Tolerance of the thresholds

Step 1: the window of each digit. Let the voltage V at the start of a cycle be in range. By (2), the digit D leaves the next residue in range if

(D − 1)Vr/2 ≤ V ≤ (D + 1)Vr/2.

Each digit therefore has a window of voltages for which it keeps the residue in range:

D = +1:   0 ≤ V ≤ Vr,
D = 0:   −Vr/2 ≤ V ≤ Vr/2,
D = −1:   −Vr ≤ V ≤ 0.   (8)

The windows overlap. Between 0 and Vr/2 both 0 and +1 are admissible, and between −Vr/2 and 0 both −1 and 0 are admissible.

Step 2: a sufficient condition. Place each threshold in one of the overlaps:

0 ≤ t₊ ≤ Vr/2,   −Vr/2 ≤ t₋ ≤ 0.   (9)

By (1), the digit +1 is then given for V > t₊ ≥ 0, which is inside its window. The digit 0 is given for −Vr/2 ≤ t₋ < V ≤ t₊ ≤ Vr/2, which is inside its window. The digit −1 is given for V ≤ t₋ ≤ 0, again inside its window. A voltage in range thus produces a residue in range. Since V₀ = Vin is in range, all residues are in range by induction on k.

Step 3: the condition is necessary. Under P3 there are four ways to violate (9), and for each there is an input whose first residue is out of range.

If t₊ > Vr/2, take Vr/2 < Vin ≤ t₊. The digit is 0 or −1, so V₁ ≥ 2Vin > Vr.
If t₊ < 0, take t₊ < Vin < 0. The digit is +1, so V₁ = 2Vin − Vr < −Vr.
If t₋ < −Vr/2, take t₋ < Vin < −Vr/2. The digit is 0 or +1, so V₁ ≤ 2Vin < −Vr.
If t₋ > 0, take 0 < Vin ≤ t₋. The digit is −1, so V₁ = 2Vin + Vr > Vr.

A residue that has left the range does not return. Because no digit exceeds +1, equation (2) gives

Vₖ₊₁ − Vr ≥ 2(Vₖ − Vr),

so an excess above Vr at least doubles in each cycle. Because no digit is below −1, it also gives Vₖ₊₁ + Vr ≤ 2(Vₖ + Vr), and the same holds for an excess below −Vr. In all four cases |Vₙ| > Vr, and by (7) the error is greater than q.

Step 4: the result. Inserting (3) into (9) gives

|e₊| ≤ Vr/4 and |e₋| ≤ Vr/4.   (10)

Under P1 to P3, condition (10) is necessary and sufficient for every residue to stay in range for every input. By (7) and Step 3 it is also necessary and sufficient for |E| ≤ q at every input. The word is then the plain sum (5), which contains neither e₊ nor e₋: it lies within one LSB of the input with no correction for the offsets, and their values need not be known.

In numbers, the tolerance is

Vr/4 = 500 mV/4 = 125 mV = 512 LSB.

The upper threshold may lie anywhere from 0 to 250 mV, and the lower one anywhere from -250 mV to 0.

The nominal values ±Vr/4 give the largest tolerance. For nominal thresholds ±θ with 0 ≤ θ ≤ Vr/2, the distance to the nearer end of the interval in (9) is the smaller of θ and Vr/2 − θ. These two distances add up to Vr/2, so the smaller one is greatest when both equal Vr/4.

Step 2 treats each cycle by itself. Condition (10) therefore remains sufficient when the errors change from cycle to cycle, provided that it holds in each cycle. In that case e₊ and e₋ stand for the sum of the fixed offset and the comparator noise at the moment of decision.

Column A meets (10). Column B meets it too, with margins of 35 mV at the upper comparator and 45 mV at the lower one. Column C violates it, since its e₊ exceeds the tolerance by 35 mV.

(c) Conversion in columns A and B

By (3) the thresholds are

Column A: t₊ = 125 mV, t₋ = -125 mV.
Column B: t₊ = 35 mV, t₋ = -205 mV.

The input exceeds t₊ in both columns, so D₁ = +1 and

V₁ = 2Vin − Vr = 46 mV.

This residue lies between the thresholds of column A but above the upper threshold of column B, so the columns take different digits in cycle 2. Repeated use of (1) and (2) gives the following table.

k | weight 2ⁿ⁻ᵏ | A: Dₖ | A: Vₖ in mV | B: Dₖ | B: Vₖ in mV
1 | 1024 | 1 | 46 | 1 | 46
2 | 512 | 0 | 92 | 1 | -408
3 | 256 | 0 | 184 | -1 | -316
4 | 128 | 1 | -132 | -1 | -132
5 | 64 | -1 | 236 | 0 | -264
6 | 32 | 1 | -28 | -1 | -28
7 | 16 | 0 | -56 | 0 | -56
8 | 8 | 0 | -112 | 0 | -112
9 | 4 | 0 | -224 | 0 | -224
10 | 2 | -1 | 52 | -1 | 52
11 | 1 | 0 | 104 | 1 | -396

All residues are in range, as (b) requires. The sum (5) gives

M(A) = 2¹⁰ + 2⁷ − 2⁶ + 2⁵ − 2¹ = 1118,
M(B) = 2¹⁰ + 2⁹ − 2⁸ − 2⁷ − 2⁵ − 2¹ + 2⁰ = 1119.

The unsigned words are W(A) = 3165 and W(B) = 3166. The decoded voltages qM are 272.949 mV and 273.193 mV, so that

E(A) = 0.051 mV = 0.208 LSB,
E(B) = -0.193 mV = -0.792 LSB.

As a check, (6) gives the same errors from the last row of the table: Vₙ/Vr = 0.208 in column A and -0.792 in column B.

The table shows how later digits make up for a changed decision. Cycles 2 to 4 contribute 2⁷ to the word in column A and 2⁹ − 2⁸ − 2⁷ = 2⁷ in column B, and the two residues agree again after cycle 4. Cycles 5 and 6 contribute −2⁶ + 2⁵ = −2⁵ in column A and −2⁵ in column B, and the residues agree again after cycle 6. The columns also differ in cycle 11, which no cycle follows, and this leaves a difference of one LSB. Condition (10) thus bounds the error of the word, while the word itself can differ from that of a column without offsets.

(d) Error bound and difference between columns

Let ε be the larger of |e₊| and |e₋|, with ε ≤ Vr/4, and define

U = Vr/2 + 2ε, so that U ≤ Vr.

If Dₖ = 0, then Vₖ₋₁ ≤ t₊ ≤ Vr/4 + ε, and Vₖ = 2Vₖ₋₁ ≤ U. If Dₖ = −1, then Vₖ₋₁ ≤ t₋ ≤ −Vr/4 + ε, and Vₖ = 2Vₖ₋₁ + Vr ≤ U. A residue Vₖ > U therefore requires Dₖ = +1, and the voltage before it is

Vₖ₋₁ = (Vₖ + Vr)/2 > (U + Vr)/2 ≥ U.

The argument can now be repeated for Vₖ₋₁, and so on back to the first cycle. Hence Vₙ > U implies that all digits are +1 and M = Mmax.

On the negative side, Dₖ = 0 implies Vₖ₋₁ > −Vr/4 − ε, and Dₖ = +1 implies Vₖ₋₁ > Vr/4 − ε. Both give Vₖ > −U. A residue Vₖ < −U therefore requires Dₖ = −1 and Vₖ₋₁ = (Vₖ − Vr)/2 < −U. Hence Vₙ < −U implies M = −Mmax.

For every word other than these two end words, |Vₙ| ≤ U, and (6) gives

|E| ≤ (1/2 + 2ε/Vr) q.   (11)

The bound rises linearly from q/2 at ε = 0 to q at the tolerance limit ε = Vr/4. For the two columns:

Column A: ε = 0, so |E| ≤ q/2 = 0.122 mV.
Column B: ε = 90 mV and U = 430 mV, so |E| ≤ 0.860 LSB = 0.210 mV.

The errors found in (c) obey these bounds. In column A the word is the integer nearest to Vin/q = 1118.208.

Now let two columns with largest errors ε and ε′ convert the same input into words M and M′, neither of which is an end word. By (6), q(M − M′) = E′ − E, and (11) gives

|M − M′| ≤ 1 + 2(ε + ε′)/Vr.   (12)

If both columns meet (10) and at least one lies strictly inside the tolerance, the right side is less than 2. The left side is an integer, so the words differ by at most one LSB. This is the bound on the column fixed pattern that the comparator offsets produce in a uniform image. For columns A and B the right side of (12) is 1.36, and the input of (c) attains the difference of one LSB.

(e) Column C

The thresholds are t₊ = 285 mV and t₋ = -125 mV. Write the excess over the tolerance as

x = e₊ − Vr/4 = t₊ − Vr/2 = 35 mV.

Compare (1) with the windows (8). The digits +1 and −1 are still given inside their windows. The digit 0 is given outside its window when the voltage lies in the band Vr/2 < V ≤ t₊. If no cycle starts in this band, all residues are in range and |E| ≤ q.

Otherwise let k be the first cycle that starts in the band, with

Vₖ₋₁ = Vr/2 + y,   0 < y ≤ x.

Then Dₖ = 0 and Vₖ = Vr + 2y. This is above t₊, so the next digit is +1, and (2) becomes Vₖ₊₁ − Vr = 2(Vₖ − Vr). The same holds in each of the n − k remaining cycles, so

Vₙ = Vr + 2ⁿ⁻ᵏ⁺¹ y.

Equation (6) turns this into

E = q + y/2ᵏ⁻¹.   (13)

All digits after cycle k are +1 because the residue stays above t₊. An amplifier that saturates at a level of Vr or more also keeps it above t₊, so it gives the same digits and the same error (13).

The input Vin = 273 mV lies in the band already in the first cycle, with k = 1 and y = 23 mV. The digits are one 0 followed by ten times +1, and

M(C) = 2ⁿ⁻¹ − 1 = 1023,   qM(C) = 249.756 mV.

The error is

E(C) = Vin − qM(C) = 23.244 mV = 95.2 LSB,

which equals q + y, as (13) states. In a uniform image at this signal, column C reads 95 LSB lower than column A.

Every input with 250 mV < Vin ≤ 285 mV gives these same digits. The word is thus constant over a band of width x, which is 143.4 LSB. The error (13) is greatest for k = 1 and y = x, that is, at Vin = t₊:

Emax = q + x = 35.24 mV = 144.4 LSB.   (14)

Beyond the tolerance, the largest error of this column therefore grows by one millivolt for each further millivolt of offset.

(f) Probability that all columns meet the condition

Measure the tolerance in standard deviations:

z = Vr/(4σ) = 125 mV/30 mV = 4.17.

One comparator violates (10) with the probability of the two Gaussian tails beyond ±z. With s = e/σ for its error e,

p = 2 ∫ (2π)^(−1/2) exp(−s²/2) ds, taken from s = z to ∞,

and the substitution u = s/√2 turns this into the complementary error function:

p = erfc(z/√2) = 3.09 × 10⁻⁵.

The sensor has 2Ncol = 4000 comparators, so the expected number outside the tolerance is 2Ncol p = 0.124. Since the errors are independent, the probability that all comparators meet (10) is

Y = (1 − p)^(2Ncol) = 0.884.   (15)

This is below the required value Y₀ = 0.999. Solving (15) for p at Y = Y₀ gives the largest admissible probability per comparator,

p₀ = 1 − Y₀^(1/(2Ncol)) = 2.50 × 10⁻⁷.

The function erfc decreases monotonically, so p ≤ p₀ is equivalent to z ≥ z₀, where erfc(z₀/√2) = p₀. The numerical root is z₀ = 5.16. For the Gaussian model the requirement is therefore

σ ≤ Vr/(4z₀) = 125 mV/5.16 = 24.2 mV,

which is 99 LSB. Under P1 and P2, a spread of the threshold errors up to this value gives a probability of at least 0.999 that all 2000 columns keep every residue in range and convert every input to within q = 0.244 mV with no correction for their comparator offsets.